# Inelastic cotunnelling through a blockaded metallic grain: verification in Python

```python
# Result under test: inelastic cotunnelling through a blockaded metallic grain,
#   G_in = (pi hbar / 3 e^2) G_L G_R S^2 (kT)^2,   S = 1/E_add + 1/E_rem,
# G_L, G_R : junction conductances;  E_add, E_rem : cost to add / remove an electron,
# delta : spacing of spin-degenerate grain levels;  w = eV : energy released.
# Competing channels: elastic cotunnelling and activated sequential tunnelling.
# Tests use reduced units hbar = e = k = 1; the example uses SI constants.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import expit

pi = np.pi


def law(GL, GR, Ea, Er, T, hbar_e2=1.0):
    return pi * hbar_e2 / 3 * GL * GR * (1 / Ea + 1 / Er)**2 * T**2


def thermal_correction(Ea, Er, T):
    return 4 * pi**2 / 5 * T**2 * (3 / Ea**2 + 3 / Er**2 - 4 / (Ea * Er))


def elastic(GL, GR, Ea, Er, delta, hbar_e2=1.0):
    return hbar_e2 * GL * GR * delta * (1 / Ea + 1 / Er) / (4 * pi)


def sequential(GL, GR, Ea, Er, T):
    return GL * GR / (GL + GR) * (Ea / T * np.exp(-Ea / T) + Er / T * np.exp(-Er / T))


# --- Amplitude: exact Fock-space splitting of two degenerate states ---
lower, parity, one = np.array([[0., 1.], [0., 0.]]), np.diag([1., -1.]), np.eye(2)


def annihilator(site):
    op = np.eye(1)
    for j in range(4):
        op = np.kron(op, parity if j < site else lower if j == site else one)
    return op


ck, cp, cr, cq = [annihilator(j) for j in range(4)]   # lead L, grain, grain, lead R
ek, ep, er = 0.03, 0.08, 0.02
eq = ek + er - ep
Ea, Er, t = 1.0, 1.4, 0.01
n_grain = np.rint(np.diag(cp.T @ cp + cr.T @ cr)).astype(int)
H = np.diag(np.array([Er, 0.0, Ea])[n_grain])
for energy, c in ((ek, ck), (ep, cp), (er, cr), (eq, cq)):
    H = H + energy * c.T @ c
hop = t * (cp.T @ ck + cq.T @ cr)
H = H + hop + hop.T
vacuum = np.eye(16)[0]
start, end = ck.T @ cr.T @ vacuum, cp.T @ cq.T @ vacuum
vals, vecs = np.linalg.eigh(H)
weight = (start @ vecs)**2 + (end @ vecs)**2
pair = np.argsort(weight)[-2:]
splitting_exact = abs(vals[pair[0]] - vals[pair[1]])
splitting_formula = 2 * t**2 * (1 / (Ea + ep - ek) + 1 / (Er + eq - er))
assert abs(splitting_exact / splitting_formula - 1) < 2e-3


# --- Rates: explicit three-dimensional sums over Fermi functions, kT = 1 ---
def fermi_sum(w, bracket):
    h = 0.5
    x = np.arange(-25, 25 + h / 2, h)
    e1, e2, e3 = x[:, None, None], x[None, :, None], x[None, None, :]
    e4 = w + e1 + e3 - e2
    a = e2 - e1
    occupied = expit(-e1) * expit(e2) * expit(-e3) * expit(e4)
    return np.sum(occupied * bracket(a, w - a)**2) * h**3


def unity(a, b):
    return np.ones_like(a)


for w in (0.7, 5.0):
    net = fermi_sum(w, unity) - fermi_sum(-w, unity)
    assert abs(net / (w * (w**2 + 4 * pi**2) / 6) - 1) < 1e-6

# Linear response with energy-dependent denominators and biased charge-state costs
Ea, Er, w = 60.0, 70.0, 0.02
forward = fermi_sum(w, lambda a, b: 1 / (Ea - w / 2 + a) + 1 / (Er - w / 2 + b))
backward = fermi_sum(-w, lambda a, b: 1 / (Ea + w / 2 + a) + 1 / (Er + w / 2 + b))
slope = (forward - backward) / w
leading = (1 / Ea + 1 / Er)**2 * 2 * pi**2 / 3
assert abs(slope / leading - 1) < 0.01
# 3 percent of the correction covers the next order in kT/E (about 1 percent)
assert abs((slope / leading - 1) / thermal_correction(Ea, Er, 1.0) - 1) < 0.03


# --- Absolute prefactor and discrete levels: golden rule with an explicit level sum ---
def pair_width(x):
    safe = np.where(np.abs(x) < 1e-9, 1e-9, x)
    return safe / -np.expm1(-safe)


def level_sum_ratio(T_over_delta):
    # equally spaced levels, even mean electron number, grand-canonical occupations,
    # kT = 1, constant denominators S = 1. For kT << delta this is not the blockaded grain:
    # a fixed number gives a far smaller ratio if it is even and a large one if it is odd
    d = 1 / T_over_delta
    count = int(40 / d) + 3
    levels = (np.arange(-count, count) + 0.5) * d
    tL, tR, nuL, nuR = 0.01, 0.02, 3.0, 5.0
    empty, full = expit(levels), expit(-levels)
    table = empty[:, None] * full[None, :] * pair_width(levels[None, :] - levels[:, None])
    spin_sum = 4 * table.sum() - 2 * np.trace(table)   # same spin-orbital is elastic
    G_sum = 2 * pi * (tL * tR)**2 * nuL * nuR * spin_sum
    GL, GR = 4 * pi * tL**2 * nuL / d, 4 * pi * tR**2 * nuR / d
    bias = 1e-3
    flow = np.sum(expit(-(levels - bias / 2)) - expit(-(levels + bias / 2))) / bias
    G_junction = 2 * pi * 2 * tL**2 * nuL * flow
    return G_sum / law(GL, GR, 2.0, 2.0, 1.0), G_junction / GL


ratio_dense, junction_dense = level_sum_ratio(30.0)
assert abs(ratio_dense - 1) < 0.005 and abs(junction_dense - 1) < 1e-5
ratio_frozen = level_sum_ratio(0.05)[0]
assert ratio_frozen < 0.02

# --- Elastic channel: random tunnel elements, unit lead densities and variances ---
rng = np.random.default_rng(7)
Ea, Er, d = 1.0, 1.5, 0.05
levels = (np.arange(-2000, 2000) + 0.5) * d
propagator = np.where(levels > 0, 1 / (Ea + np.abs(levels)), -1 / (Er + np.abs(levels)))
square = []
for _ in range(20):
    z = rng.standard_normal((4, 200, levels.size)) / np.sqrt(2)
    amplitude = ((z[0] + 1j * z[1]) * (z[2] + 1j * z[3])) @ propagator
    square.append(np.mean(np.abs(amplitude)**2))
G_random = 4 * pi * np.mean(square)
# sampling error about 2 percent, finite band about 1 percent
assert abs(G_random / elastic(4 * pi / d, 4 * pi / d, Ea, Er, d) - 1) < 0.08


# --- Sequential channel: stationary master equation at small bias ---
def master_conductance(GL, GR, offset, T):
    bias = 1e-3 * T
    n = np.arange(-3, 3)
    u = (2 * n + 1) - 2 * offset        # cost of n -> n+1, charging energy 1

    def rate(G, cost):
        return G * cost / np.expm1(cost / T)

    upL, upR = rate(GL, u - bias / 2), rate(GR, u + bias / 2)
    downL, downR = rate(GL, -u + bias / 2), rate(GR, -u - bias / 2)
    p = np.concatenate(([1.0], np.cumprod((upL + upR) / (downL + downR))))
    p /= p.sum()
    return np.sum(p[:-1] * upL - p[1:] * downL) / bias


G_master = master_conductance(0.3, 0.7, 0.05, 0.08)
assert abs(G_master / sequential(0.3, 0.7, 0.9, 1.1, 0.08) - 1) < 1e-3

# --- Second-order shift of the addition energy by virtual tunnelling (E = 1) ---
near = quad(lambda a: (a / (a + 3) - 2 * a / (a + 1)) * (a - 1) + a, 0, 2,
            weight='cauchy', wvar=1)[0]
far = quad(lambda a: a / (a + 3) + a / (a - 1) - 2 * a / (a + 1), 2, np.inf)[0]
shift_number = near + far
assert abs(shift_number - 3 * np.log(3)) < 1e-5

# --- Worked example: granular tin-doped indium oxide, rough typical values ---
e, hbar, kB = const.e, const.hbar, const.k
diameter, density, mass_ratio, kappa = 30e-9, 5e26, 0.35, 4.0
resistance, free_path, T0 = 250e3, 5e-9, 8.0
meV = 1e-3 * e
hbar_e2 = hbar / e**2
G = 1 / resistance
mass = mass_ratio * const.m_e
kF = (3 * pi**2 * density)**(1 / 3)
EF = (hbar * kF)**2 / (2 * mass)
volume = pi * diameter**3 / 6
delta = 1 / (mass * kF / (2 * pi**2 * hbar**2) * volume)
E = e**2 / (4 * pi * const.epsilon_0 * kappa * diameter)
thouless = pi**2 * hbar * (hbar * kF / mass * free_path / 3) / diameter**2


def channels(T):
    k = kB * T
    return (law(G, G, E, E, k, hbar_e2), thermal_correction(E, E, k),
            elastic(G, G, E, E, delta, hbar_e2), sequential(G, G, E, E, k))


def total(T):
    g_in, corr, g_el, g_seq = channels(T)
    return g_in * (1 + corr) + g_el + g_seq


def exponent(T):
    return np.log(total(1.01 * T) / total(T / 1.01)) / (2 * np.log(1.01))


T_low = np.sqrt(3 * delta * E / (8 * pi**2)) / kB
T_root = brentq(lambda T: channels(T)[0] - channels(T)[2], 0.01, 100)
assert abs(T_low / T_root - 1) < 1e-6
T_high = brentq(lambda T: channels(T)[0] - channels(T)[3], 0.03 * E / kB, 0.25 * E / kB)
# The naive window (delta < kT < E) is too wide at both ends
assert delta / kB < T_low < T0 < T_high < E / kB
assert channels(1.2 * delta / kB)[2] > channels(1.2 * delta / kB)[0]
assert channels(0.2 * E / kB)[3] > channels(0.2 * E / kB)[0]
assert 1.7 < exponent(T0) < 2.3
g_in, corr, g_el, g_seq = channels(T0)
alpha = hbar_e2 * 2 * G / (2 * pi)
offset = 0.25
offset_factor = law(G, G, E * (1 - 2 * offset), E * (1 + 2 * offset), kB * T0, hbar_e2) / g_in

print("INPUTS (rough typical values)")
print(f"grain diameter = {diameter*1e9:.0f} nm")
print(f"electron density = {density*1e-6:.1e} cm^-3")
print(f"effective mass = {mass_ratio:.2f} m")
print(f"effective dielectric constant = {kappa:.1f}")
print(f"junction resistance, each = {resistance/1e3:.0f} kOhm")
print(f"mean free path = {free_path*1e9:.0f} nm")
print(f"temperature = {T0:.1f} K")
print("GRAIN")
print(f"Fermi wave number = {kF*1e-9:.3f} nm^-1")
print(f"Fermi energy = {EF/e:.3f} eV")
print(f"charging cost of an isolated sphere E1 = E2 = {E/meV:.2f} meV = {E/kB:.1f} K")
print(f"level spacing delta = {delta/meV:.4f} meV = {delta/kB:.2f} K")
print(f"thermal energy = {kB*T0/meV:.4f} meV")
print(f"kT/E = {kB*T0/E:.4f}, kT/delta = {kB*T0/delta:.2f}")
print(f"hbar G/e^2 per junction = {hbar_e2*G:.5f}")
print("RESULTS")
print(f"G_in = {g_in:.3e} S, resistance = {1/g_in/1e9:.3f} GOhm")
print(f"series conductance without blockade = {G/2:.3e} S")
print(f"G_in / series conductance = {2*g_in/G:.3e}")
print(f"elastic-inelastic crossover = {T_low:.2f} K")
print(f"inelastic-sequential crossover = {T_high:.2f} K")
print("T (K) | G_in (S) | thermal corr. | G_el (S) | G_seq (S) | exponent")
for T in (2.0, 4.0, 6.0, 8.0, 10.0, 12.0, 16.0):
    c = channels(T)
    print(f"{T:4.1f} | {c[0]:.3e} | {c[1]:.4f} | {c[2]:.3e} | {c[3]:.3e} | {exponent(T):.2f}")
print("NEGLECTED EFFECTS at the example temperature")
print(f"thermal correction to G_in = {100*corr:.2f} percent")
print(f"elastic / inelastic = {100*g_el/g_in:.2f} percent")
print(f"sequential / inelastic = {g_seq/g_in:.2e}")
print(f"level sum / continuum for equally spaced levels = {level_sum_ratio(kB*T0/delta)[0]:.4f}")
print(f"bias that doubles I/V = {2*pi*kB*T0/e*1e3:.2f} mV")
print(f"G_in factor for offset charge {offset:.2f} e = {offset_factor:.3f}")
print(f"lowering of E by virtual tunnelling = {100*alpha*shift_number:.2f} percent")
print(f"kT / Fermi energy = {kB*T0/EF:.2e}")
print(f"Thouless energy pi^2 hbar D/d^2 = {thouless/meV:.2f} meV")
print(f"kT/E at 300 K = {kB*300/E:.2f}")
print("TESTS")
print(f"amplitude: exact / formula = {splitting_exact/splitting_formula:.5f}")
print(f"level sum / law at kT = 30 delta: {ratio_dense:.4f}")
print(f"grand-canonical level sum / law at kT = 0.05 delta: {ratio_frozen:.2e}")
print("all good")
```

Output:

```
INPUTS (rough typical values)
grain diameter = 30 nm
electron density = 5.0e+20 cm^-3
effective mass = 0.35 m
effective dielectric constant = 4.0
junction resistance, each = 250 kOhm
mean free path = 5 nm
temperature = 8.0 K
GRAIN
Fermi wave number = 2.455 nm^-1
Fermi energy = 0.656 eV
charging cost of an isolated sphere E1 = E2 = 12.00 meV = 139.3 K
level spacing delta = 0.1238 meV = 1.44 K
thermal energy = 0.6894 meV
kT/E = 0.0575, kT/delta = 5.57
hbar G/e^2 per junction = 0.01643
RESULTS
G_in = 9.088e-10 S, resistance = 1.100 GOhm
series conductance without blockade = 2.000e-06 S
G_in / series conductance = 4.544e-04
elastic-inelastic crossover = 2.76 K
inelastic-sequential crossover = 14.82 K
T (K) | G_in (S) | thermal corr. | G_el (S) | G_seq (S) | exponent
 2.0 | 5.680e-11 | 0.0033 | 1.079e-10 | 1.610e-34 | 0.69
 4.0 | 2.272e-10 | 0.0130 | 1.079e-10 | 1.059e-19 | 1.38
 6.0 | 5.112e-10 | 0.0293 | 1.079e-10 | 7.734e-15 | 1.71
 8.0 | 9.088e-10 | 0.0521 | 1.079e-10 | 1.920e-12 | 1.91
10.0 | 1.420e-09 | 0.0814 | 1.079e-10 | 4.992e-11 | 2.33
12.0 | 2.045e-09 | 0.1173 | 1.079e-10 | 4.237e-10 | 3.39
16.0 | 3.635e-09 | 0.2085 | 1.079e-10 | 5.781e-09 | 5.33
NEGLECTED EFFECTS at the example temperature
thermal correction to G_in = 5.21 percent
elastic / inelastic = 11.88 percent
sequential / inelastic = 2.11e-03
level sum / continuum for equally spaced levels = 0.9864
bias that doubles I/V = 4.33 mV
G_in factor for offset charge 0.25 e = 1.778
lowering of E by virtual tunnelling = 1.72 percent
kT / Fermi energy = 1.05e-03
Thouless energy pi^2 hbar D/d^2 = 9.77 meV
kT/E at 300 K = 2.15
TESTS
amplitude: exact / formula = 0.99971
level sum / law at kT = 30 delta: 0.9975
grand-canonical level sum / law at kT = 0.05 delta: 2.76e-03
all good
```
